\section*{The claim and the model}

\textbf{Student:} Heat and force both cross a porous solid through its connected skeleton. Why should the stiffness vanish with a different exponent from the conductance?

\textbf{Lecturer:} Because a force has a lever arm and a heat current has none. Take a model porous alumina film. Its solid is a lattice of identical necks, each present with probability $p$. The solid first connects across the film at $p_c$, and $\Delta=p-p_c$ is small and positive. Each neck, or bond, has length $a$ and thermal resistance $r$, and the pores conduct nothing. At the middle of each bond sits an elastic hinge, which stores the energy $G\theta^2/2$ when its two halves turn by a small angle $\theta$ about any axis. Bonds meet rigidly at the nodes, and for now they do not stretch.

\textbf{Student:} And the exponents?

\textbf{Lecturer:} The correlation length $\xi$, the conductivity $\kappa$ and the elastic modulus $K$ define them:
\begin{equation}
\xi\sim a\,\Delta^{-\nu},\qquad \kappa\sim\Delta^{t},\qquad K\sim\Delta^{f}.
\end{equation}
The sign $\sim$ means equal up to factors that stay between positive constants as $\Delta\to0$. In $d$ dimensions, with $d=2$ or $3$, the claim is
\begin{equation}
d\nu+1\;\le\; f\;\le\; t+2\nu .
\label{eq:claim}
\end{equation}

\textbf{Student:} What do you put in about the geometry?

\textbf{Lecturer:} Three premises. First, the skeleton is a packing of cells of size $\xi$. Each cell joins two terminals $A$ and $B$, a distance of order $\xi$ apart, and a typical cell sets the bulk properties. If $R$ is the thermal resistance of a cell, then $\kappa\sim\xi^{2-d}/R$. Writing $R\sim r\Delta^{-\zeta}$ gives
\begin{equation}
t=(d-2)\nu+\zeta .
\label{eq:t}
\end{equation}
Second, let $h_b$ be the distance of hinge $b$ from the line $AB$. Every hinge that carries current has $h_b\le h_m$, with $h_m\sim\xi$. Third, call a bond red if every path from $A$ to $B$ uses it. There are $L_1$ red bonds, and their mean square distance $S_1^2$ from the line $AB$ is of order $\xi^2$.

\textbf{Student:} How many red bonds are there?

\textbf{Lecturer:} Let $P(p)$ be the probability that $A$ and $B$ are connected. Raising $p$ makes a new connection when the added bond is one on which the connection hinges. Russo's formula, for independent bonds, turns this into
\begin{equation}
p\,\frac{dP}{dp}=P\,\langle L_1\rangle ,
\end{equation}
where the average is over connected configurations. Assume the scaling form $P=\rho^{-y}g(x)$, with $\rho$ the distance $AB$ and $x=\rho/\xi$. Since $x\propto\Delta^{\nu}$ at fixed $\rho$,
\begin{equation}
\langle L_1\rangle=\frac{p\,\nu}{\Delta}\,\frac{x\,g'(x)}{g(x)} .
\end{equation}
At $x=1$ the last fraction is a number, taken to be positive. So $\langle L_1\rangle\sim\Delta^{-1}$, and I take the typical cell to have this many.

\section*{First derivation: balance of forces}

\textbf{Student:} Start with one crooked chain. Surely its force constant is that of $N$ springs in series, with no length in it?

\textbf{Lecturer:} Pull the ends apart with a force $F$ along $AB$, and leave them free to rotate. Cut the chain at hinge $b$. The part containing $A$ is in equilibrium if the hinge supplies the moment $Fh_b$. The stored energy is $\sum_b F^2h_b^2/(2G)$, and for a linear structure it equals $F^2/(2k)$. Hence
\begin{equation}
k=\frac{G}{N S^2},\qquad S^2=\frac1N\sum_{b=1}^{N}h_b^2 .
\label{eq:chain}
\end{equation}
The springs are in series, but each is loaded through its own lever.

\textbf{Student:} You measure $S$ from the line of force. A radius of gyration is measured from the centroid.

\textbf{Lecturer:} That version belongs to ends that cannot rotate. Take a planar chain with signed distances $y_b$ from the line, and let one end slide sideways freely. The support then adds a constant moment $m$, so hinge $b$ carries $Fy_b-m$. Minimising $\sum_b(Fy_b-m)^2$ gives $m=F\bar y$, with $\bar y$ the mean of $y_b$. Then $S^2$ in \eqref{eq:chain} becomes the mean of $(y_b-\bar y)^2$, the square of the transverse radius of gyration. I keep the ends free to rotate from here on.

\textbf{Student:} A cell is no chain. It has loops, and there the moments are not fixed by statics.

\textbf{Lecturer:} Then use the theorem of minimum complementary energy. Among all moments $M_b$ in equilibrium with the load, the true ones minimise the stored energy:
\begin{equation}
\frac{F^2}{2k}=\min_{M}\sum_b\frac{M_b^2}{2G}.
\label{eq:comp}
\end{equation}
At a red bond a single cut separates $A$ from $B$, so its moment is $Fh_b$ whatever the loops do. The other bonds contribute nothing negative, and so
\begin{equation}
\frac1k\;\ge\;\frac1G\sum_{\rm red}h_b^2=\frac{L_1S_1^2}{G}.
\label{eq:low1}
\end{equation}

\textbf{Student:} That shows the cell is soft. What stops it from being much softer still?

\textbf{Lecturer:} A trial set of moments. Send a unit heat current from $A$ to $B$, and let $i_b\ge0$ be its size in bond $b$, counted along the flow. Let that bond transmit the force $i_b\mathbf F$. At a point $\mathbf x$ of the bond let it transmit the moment $i_b(\mathbf x-\mathbf x_A)\times\mathbf F$, with the sign convention of a cut facing $A$.

\textbf{Student:} Why would that be in equilibrium? Heat knows nothing about torques.

\textbf{Lecturer:} Along a bond, the moment changes exactly as the lever arm of a constant force requires. At an inner node, the forces sum to $\mathbf F$ times the net current, which is zero. The moments there share the factor $(\mathbf x-\mathbf x_A)\times\mathbf F$, so they sum to zero as well. At $A$ and $B$ this factor vanishes, because $\mathbf F$ lies along $AB$. The trial is therefore admissible, and its hinge moments have size $i_bFh_b$. Since $R=r\sum_b i_b^2$, equation \eqref{eq:comp} gives
\begin{equation}
\frac1k\;\le\;\frac1G\sum_b i_b^2h_b^2\;\le\;\frac{h_m^2}{G}\,\frac{R}{r}.
\label{eq:up1}
\end{equation}

\textbf{Student:} And the modulus of the material?

\textbf{Lecturer:} A stress $\sigma$ puts a force of order $\sigma\xi^{d-1}$ on a cell. A strain $\varepsilon$ stretches the cell by about $\varepsilon\xi$. So $K=\sigma/\varepsilon\sim k\,\xi^{2-d}$. Put in \eqref{eq:low1} and \eqref{eq:up1}, with lengths in units of $a$. Up to constant factors,
\begin{equation}
\frac{\xi^{2-d}}{\xi^{2}\Delta^{-\zeta}}\;\lesssim\;\frac{K}{G}\;\lesssim\;\frac{\xi^{2-d}}{\xi^{2}\Delta^{-1}} .
\end{equation}
The left side scales as $\Delta^{d\nu+\zeta}$ and the right side as $\Delta^{d\nu+1}$. For small $\Delta$ a smaller quantity has the larger exponent, so $d\nu+1\le f\le d\nu+\zeta$. By \eqref{eq:t}, $d\nu+\zeta=t+2\nu$, which is \eqref{eq:claim}.

\textbf{Student:} Necks also stretch and shear. Does that spoil it?

\textbf{Lecturer:} Give each bond a further energy of at most $F_b^2/(2Q)$ when it transmits a force $F_b$. The lower bound on $1/k$ survives, since energy is added. In the trial state $F_b=i_bF$, so the upper bound grows to $(h_m^2/G+1/Q)R/r$. As $h_m$ grows with $\xi$, the first term dominates near the threshold, and the exponents stay as they are.

\section*{Second derivation: thermal motion without a load}

\textbf{Student:} Everything so far rests on moments and on one energy theorem. Can you get there without pulling at all?

\textbf{Lecturer:} Yes, by watching the unloaded skeleton tremble at temperature $T$. Return to bonds that do not stretch. Let $u$ be the small change in the separation of $A$ and $B$ along their line. For a harmonic system in classical thermal equilibrium, $u$ is Gaussian and
\begin{equation}
\langle u^2\rangle=\frac{k_BT}{k}.
\label{eq:equi}
\end{equation}
Here $k$ is the stiffness for $u$ with everything else free to relax.

\textbf{Student:} Then you need $u$ in terms of the hinge angles.

\textbf{Lecturer:} That is pure geometry. Walk along a path $\gamma$ from $A$ to $B$. When a hinge turns, it swings the rest of the path about itself. To first order, $B$ moves along $AB$ by $h_b\varphi_b$, where $\varphi_b$ is the component of the rotation about the axis normal to the plane through the hinge and the line. A turn of the whole cell does not alter $u$ to first order. Thus
\begin{equation}
u=\sum_{b\in\gamma}h_b\varphi_b .
\label{eq:path}
\end{equation}
In a chain the angles are independent, each with variance $k_BT/G$. So $\langle u^2\rangle=k_BT\,NS^2/G$, and \eqref{eq:equi} returns $k=G/(NS^2)$.

\textbf{Student:} In a cell with loops the angles are not independent, because each loop has to close.

\textbf{Lecturer:} Closure is a set of linear conditions on the angles. The Boltzmann weight is the free Gaussian restricted to the subspace that satisfies them. A red bond lies in no loop, since removing a bond of a loop leaves its ends connected. Its angle therefore enters no condition, and it stays independent of all the others. Every path contains it, so it contributes $h_b\varphi_b$ to $u$. Variances of independent terms add:
\begin{equation}
\langle u^2\rangle\;\ge\;\frac{k_BT}{G}\sum_{\rm red}h_b^2=\frac{k_BT}{G}\,L_1S_1^2 .
\label{eq:low2}
\end{equation}

\textbf{Student:} And for the opposite bound you have many paths, each with its own sum. Which one do you choose?

\textbf{Lecturer:} I average over them. Split the unit heat current into paths that follow the flow, with weights $w_\gamma$ that sum to one. The weights of the paths through bond $b$ add up to $i_b$. Closure makes \eqref{eq:path} give the same $u$ on each path, so
\begin{equation}
u=\sum_\gamma w_\gamma\sum_{b\in\gamma}h_b\varphi_b=\sum_b i_bh_b\varphi_b .
\end{equation}
Restricting an isotropic Gaussian to a subspace projects the coefficients of a linear form onto that subspace. Projection cannot lengthen a vector, so the variance cannot exceed that of free hinges:
\begin{equation}
\langle u^2\rangle\;\le\;\frac{k_BT}{G}\sum_b i_b^2h_b^2\;\le\;\frac{k_BT}{G}\,h_m^2\,\frac{R}{r}.
\label{eq:up2}
\end{equation}

\textbf{Student:} Now you will borrow the stress argument for the modulus.

\textbf{Lecturer:} There is no need. A cell of volume $\xi^d$ has the fluctuating strain $\varepsilon\sim u/\xi$ and an elastic energy of order $K\xi^d\varepsilon^2$. Equipartition gives $K\xi^d\langle u^2\rangle/\xi^2\sim k_BT$, or
\begin{equation}
K\sim\frac{k_BT\,\xi^{2-d}}{\langle u^2\rangle}.
\end{equation}
The temperature cancels when \eqref{eq:low2} and \eqref{eq:up2} are inserted. With $L_1\sim\Delta^{-1}$, the first bounds $K$ from above by a multiple of $\Delta^{d\nu+1}$. With $R/r\sim\Delta^{-\zeta}$, the second bounds it from below by a multiple of $\Delta^{d\nu+\zeta}$. Together with \eqref{eq:t} this is again \eqref{eq:claim}.

\section*{A small network and a film}

\textbf{Student:} Show me one loop where I can check the inequalities.

\textbf{Lecturer:} Work in the plane with bonds of unit length, $A=(0,0)$ and $B=(2,0)$. One bond rises from $A$ to $(0,1)$. There it meets a square with corners $(0,1)$, $(1,1)$, $(1,2)$ and $(0,2)$. From $(1,2)$ a chain runs through $(2,2)$ and $(2,1)$ to $B$. The four bonds outside the square are red, and their $h_b^2$ sum to $6.75$.

The square has one motion that keeps it closed. On each branch the first hinge turns by $-s$ and the second by $s$. Either branch then gives a contribution $s/2$ to $u$, and the energy is $2Gs^2$. So $\langle s^2\rangle=k_BT/(4G)$, and the square adds $1/16$ to $G/k$. The total is $G/k=6.8125$. Minimising the complementary energy over the moments that the loop leaves free gives the same value.

\textbf{Student:} And the upper bounds?

\textbf{Lecturer:} Half the current takes each branch. The sum $\sum_b i_b^2h_b^2$ is $9.125$, and $h_m^2R/r$ with $h_m=2$ is $20$. The true value lies between the red sum and both of these.

\textbf{Student:} Then how far apart are $f$ and $t$ in the film?

\textbf{Lecturer:} Assume $\nu=0.88$ and $t=2.0$ for the three-dimensional model. Then \eqref{eq:claim} places $f$ between $3.64$ and $3.76$, more than one and a half times $t$. Let $\Delta$ fall from an assumed $0.04$ to half that value, and treat $K$ and $\kappa$ as pure powers with fixed prefactors. The conductivity drops by a factor of $4.0$, and the modulus by a factor between $12.5$ and $13.5$.

\textbf{Student:} A film is thin. Why use $d=3$?

\textbf{Lecturer:} Assume necks of length $2$ nm, a film $500$ nm thick, and $\xi=a\Delta^{-\nu}$. At the smaller $\Delta$, $\xi$ is $62.5$ nm, less than a fifth of the thickness. The cells are then stacked in all three directions.

\section*{What each route assumes}

\textbf{Student:} If both routes give the same inequalities, which premises do they share?

\textbf{Lecturer:} Both use small rotations, identical hinges that are equally stiff about every axis, and rigid nodes. Both take the cell picture, with its typical values, $h_m\sim\xi$ and $S_1\sim\xi$. Both count red bonds by Russo's formula and the scaling form of $P$. An error in any of these would reach both results.

\textbf{Student:} And separately?

\textbf{Lecturer:} The first route assumes static equilibrium under a load along $AB$, terminals free to rotate, and linear elasticity, which gives the theorem of minimum complementary energy. Its exponents also hold for bonds of finite stiffness $Q$. The second assumes no load and no balance of moments. It needs classical thermal equilibrium, a harmonic energy, bonds that do not stretch, and loop conditions linear in the angles.

\textbf{Student:} So where did my first guess, that $f$ equals $t$, go wrong?

\textbf{Lecturer:} It left out the lever. The resistance of a cell sums $i_b^2$, whereas its compliance is bounded by the sum of $i_b^2h_b^2$. The red bonds alone, with $h_b^2$ of order $\xi^2$, force $f-t\ge d\nu+1-t$, which is $1.64$ for the assumed exponents.